Dear Ruth,

An H₂ molecule outside Cu(100) is pushed back by the tail of the metal's electrons, and in that tail the push follows the electron density of the bare surface. Here is the statement, then two independent derivations, what each assumes, and numbers for your surface.

THE STATEMENT AND ITS CONVENTIONS

V_R(r) is the repulsive part of the molecule's energy at r, counted from zero far away. The van der Waals attraction is a separate term. n₀(r) is the number density of electrons, both spins together, at the bare surface. The claim is

V_R(r) = α_eff n₀(r),
α_eff → α = 2πħ²a_s/m_e when κa_s → 0,
n₀(z) → A exp(−2κz)/z² when z is large,
κ = √(2m_eφ)/ħ.

φ is the work function and a_s is the scattering length of an electron on the molecule. Its sign is fixed by the zero-energy s wave outside the range of the force, which is proportional to 1 − a_s/r. A positive a_s therefore means repulsion. The molecule is held fixed, so the electron mass m_e appears and no reduced mass.

The metal is a step-barrier model. It fills z < 0 with potential zero, and the vacuum fills z > 0 with potential E_F + φ. The Fermi wave number k_F obeys E_F = ħ²k_F²/(2m_e), and I write K² = k_F² + κ². The constant A will come out as k_Fκ²/(2π²K²).

Both routes use independent electrons in a fixed host potential. Both replace the closed-shell molecule by a short-range scatterer that acts alike on both spins.

FIRST ROUTE: FOLLOW EACH STATE OF THE METAL

Step 1, the energy shift of one state. Let ψ be a normalised state of the bare surface with energy E, and let ψ′ be the same state with the molecule at r₀, with energy E + δ. Draw a small sphere of radius r around r₀, just large enough to hold the molecule's force. Outside it, both functions obey Schrödinger equations with the same potential. Multiply the equation for ψ′ by ψ*, multiply the conjugate equation for ψ by ψ′, subtract, and integrate over the outside region. Green's theorem turns the kinetic terms into a surface integral:

δ ∫ψ*ψ′ d³r = (ħ²/2m_e) r² ∮ (ψ* ∂ψ′/∂r − ψ′ ∂ψ*/∂r) dΩ.

The sign follows from the normal of the outside region, which points into the sphere.

For a large metal |ψ|² is inversely proportional to the volume. The molecule then changes the overlap integral on the left only slightly, provided δ is small against the spacing of the levels. I return to that proviso below. The left side becomes δ.

Near the molecule, for r much smaller than 1/κ, the host state is nearly the constant ψ(r₀), and the perturbed state is ψ(r₀)(1 − a_s/r). Its radial derivative is ψ(r₀)a_s/r². The solid angle gives 4π, the radius cancels, and

δ = (ħ²/2m_e) · 4πa_s |ψ(r₀)|² = (2πħ²a_s/m_e) |ψ(r₀)|².

Step 2, the sum over states. The number of electrons is fixed and the same levels stay filled. Adding δ over all occupied states, both spins, gives

V_R(r₀) = (2πħ²a_s/m_e) Σ|ψ(r₀)|² = α n₀(r₀).

Step 3, the first correction. A tail state has an energy below the vacuum level, so the wave scattered by the molecule decays as exp(−κr)/r. Here I use κ for all states, because step 4 shows that the far tail is made of states near the Fermi level. Near the molecule,

ψ′ = ψ(r₀) + C exp(−κr)/r ≈ ψ(r₀) − κC + C/r.

This must be proportional to 1 − a_s/r, so C = −a_s[ψ(r₀) − κC], which gives C = −a_sψ(r₀)/(1 − κa_s). The surface integral picks out −C in place of a_sψ(r₀). To first order in κ,

α_eff = α (1 + κa_s).

I stop at this order because the gradient of ψ drives a p wave, whose contribution to the shift goes as |∇ψ|² and so starts at κ². The effective coefficient thus depends on the work function as well as on the molecule, and it reduces to α when κa_s tends to zero.

Step 4, the density of the tail. An electron arrives at the step from inside with wave number k > 0 along z. Its wave function along z is exp(ikz) + R₁exp(−ikz) in the metal and t exp(−qz) in the vacuum, with q² = K² − k². Continuity of value and slope gives

1 + R₁ = t,
ik(1 − R₁) = −qt,

hence t = 2k/(k + iq) and |t|² = 4k²/K².

For a given k, the occupied wave vectors parallel to the surface fill a disc of area π(k_F² − k²). With a factor 2 for spin and 1/(2π)³ for the density of wave vectors,

n₀(z) = (1/π²K²) ∫ from 0 to k_F of (k_F² − k²) k² exp(−2qz) dk.

Now use q as the variable, with k dk = −q dq and k_F² − k² = q² − κ². The lower end of the q range is κ, which belongs to electrons at the Fermi level moving straight at the surface. Put q = κ + s. For large z the exponential confines s to a range of order 1/z, where

q² − κ² ≈ 2κs,  q ≈ κ,  k ≈ k_F.

The remaining integral of s exp(−2sz) from zero to infinity is 1/(4z²). Therefore

n₀(z) → [k_Fκ²/(2π²K²)] exp(−2κz)/z².

One power of 1/z comes from the width of the s range. The other comes from the disc of parallel wave vectors, which shrinks to a point at s = 0.

The next term comes from keeping one more power of s in each factor. The product q(q² − κ²) gains the factor 1 + 3s/(2κ), and k gains 1 − κs/k_F². The mean of s under the weight s exp(−2sz) is 1/z. The leading law is thus multiplied by

1 + [3/(2κ) − κ/k_F²]/z.

Together, steps 1 to 4 prove the statement.

SECOND ROUTE: COUNT LEVELS IN A UNIFORM GAS, THEN USE A GREEN FUNCTION

This route never follows a surface state past the molecule. It asks what it costs to put the molecule into a uniform electron gas, and then uses that cost at the local density.

Step 1, the immersion energy. Put a gas of density n in a large sphere of radius L with a hard wall, and put the molecule at the centre. Let p be the Fermi wave number of this gas, so n = p³/(3π²). An s wave has the radial form sin(kr + η)/r outside the molecule, with phase shift η. The wall demands kL + η = jπ with a whole number j. At low k the phase shift is η = −ka_s, and the phase shifts of higher angular momentum vanish with higher powers of k. The molecule therefore moves each s level by

Δk = −η/L = ka_s/L,
ΔE = ħ²k Δk/m_e = ħ²k²a_s/(m_eL).

The s levels lie π/L apart in k and hold two electrons each. The total cost is

2 ∫ from 0 to p of (L/π) ħ²k²a_s/(m_eL) dk = 2ħ²a_sp³/(3πm_e) = (2πħ²a_s/m_e) n.

The radius L has dropped out, and the coefficient is again α. The first route obtained it from the amplitude of each wave at the molecule. Here it comes from the change in wave number that keeps a node at a distant wall.

Step 2, the local replacement. At the surface, take the cost at r to be that of a uniform gas with n = n₀(r). Then V_R(r) = α n₀(r).

Step 3, the density from a Green function. Fix the energy E and the parallel wave vector, of length g. For two points z and z′ in the vacuum, the retarded Green function along z is

G(z,z′) = −(m_e/ħ²q) [exp(−q|z − z′|) + R₂ exp(−q(z + z′))].

The first term is the response of free space to a point source. The second is its reflection at the metal. Inside the metal the wave must run away from the surface, as exp(−ikz). Continuity then gives

q(1 − R₂) = −ik(1 + R₂), so R₂ = (q + ik)/(q − ik).

The imaginary part of R₂ is 2qk/K². The density of states at z, per spin and per energy, is −1/π times the imaginary part of G(z,z):

D(z) = [2m_ek/(πħ²K²)] exp(−2qz).

No state had to be normalised to reach this.

Step 4, the sum at large z. Let ε = E_F − E be the depth below the Fermi level. Then q² = κ² + 2m_eε/ħ² + g², and for small ε and g

q ≈ κ + m_eε/(ħ²κ) + g²/(2κ).

Set k = k_F in the prefactor. Two separate integrals remain:

over energy: ∫ exp(−2m_eεz/(ħ²κ)) dε = ħ²κ/(2m_ez),
over parallel wave vectors: ∫ exp(−g²z/κ) d²g/(2π)² = κ/(4πz).

Each supplies one power of 1/z. With the factor 2 for spin,

n₀(z) → 2 · [2m_ek_F/(πħ²K²)] · [ħ²κ/(2m_ez)] · [κ/(4πz)] · exp(−2κz) = [k_Fκ²/(2π²K²)] exp(−2κz)/z².

This agrees with the first route, constant included.

WHAT EACH ROUTE ASSUMES

The first route assumes that

• the range of the force and a_s are both small against 1/κ;
• the wave scattered by the molecule does not return to it from the metal with appreciable strength;
• the energy shift of a state is small against the level spacing.

The last point can be checked. The ratio of the mean shift to the mean spacing is α times the density of states per spin at the Fermi level. With the energy integral left out, the second route gives this ratio as

a_sk_Fκ exp(−2κz)/(πK²z).

It vanishes far from the surface, whatever the size of the metal.

The second route assumes that

• pa_s is small, where p belongs to the local density;
• the cost depends on the density at the molecule's position and on nothing else.

The first of these is met far out, because n₀ and hence p tend to zero there. The second is a real premise. The electrons of a uniform gas have positive kinetic energy, while those of the tail lie below the vacuum level. The local replacement therefore misses the factor 1 + κa_s, which does not go away at large z. The two routes agree on α when κa_s is small, and otherwise the first one shows how the coefficient begins to change.

For the density, both routes use the same step barrier and the same limit of large z. They differ in method: matched and normalised waves in one, the reflection of a point source in the other.

NUMBERS FOR Cu(100)

The compiled work function of Cu(100) is 4.73 eV (Abhirup Patra 2017). It gives κ = 11.1 nm⁻¹. For the metal I take an assumed k_F = 14 nm⁻¹. For the adsorbate I take an assumed a_s = 0.01 nm, chosen small so that the limit applies. The heights below belong to this model scatterer and are no prediction for H₂.

The product κa_s is 0.111, which is also the fractional first correction to α. The coefficient itself is α = 0.00479 eV nm³.

Distances are counted from the step. The leading law gives:

z = 0.4 nm: n₀ = 2.31 × 10⁻⁴ nm⁻³, V_R = 1.11 × 10⁻⁶ eV
z = 0.5 nm: n₀ = 1.59 × 10⁻⁵ nm⁻³, V_R = 7.63 × 10⁻⁸ eV

The full integral over k in the first route gives densities of 2.40 × 10⁻⁴ nm⁻³ and 1.70 × 10⁻⁵ nm⁻³ at the same two places. At the nearer one, the ratio of shift to level spacing is 5.22 × 10⁻⁷, and pa_s is 0.00190.

Three consequences bear on how you read your data.

First, the ratio of V_R at two distances does not contain α_eff. Between the two distances above, the leading law lowers V_R to 0.0689 of its value, and the full integral lowers it to 0.0708. In the leading law this ratio needs the work function and the two distances, but neither k_F nor a_s. It can therefore be applied to H₂ without knowing its scattering length, under the premises of the model.

Second, a plain exponential fit misreads the barrier. The logarithmic slope of the leading law is

−d ln V_R/dz = 2κ + 2/z.

If you set this slope equal to twice a decay constant, you obtain κ + 1/z. At z = 0.4 nm that would correspond to an apparent work function of 7.09 eV. Plot ln(z²V_R) against z instead: the leading law then becomes a straight line of slope −2κ, and its intercept is ln(α_effA).

Third, the origin of z matters. If the step lies a distance d further out than you assumed, V_R at a fixed position of the molecule grows by the factor exp(2κd) z²/(z − d)². For d = 0.02 nm and z = 0.4 nm this factor is 1.73.

Yours,
Martin